# Why narrow ruthenium lines can have lower resistance than copper: a program that tests the result

```python
"""Why Ru lines can beat Cu lines in narrow trenches.
Result under test: the resistivity of a narrow wire is governed by the product
rho0*lam (bulk resistivity times mean free path), and together with the area lost
to a barrier this gives a trench width below which Ru has the lower resistance.
Symbols: w, h conductor width and height (nm); lam mean free path (nm);
p specular fraction at walls; R grain-boundary reflection; D grain spacing (nm);
rho in microohm cm; W trench width (nm), trench height = ASPECT*W;
b thickness of the layer on both sides and the bottom (nm).
Units: 1 microohm cm nm = 1e-17 ohm m^2.
"""
import numpy as np
from scipy.constants import hbar, e, pi
from scipy.optimize import brentq

rng = np.random.default_rng(7)
ASPECT = 2.0
CU = dict(rho0=1.7, lam=39.0, b=2.0)     # rough typical values
RU = dict(rho0=7.6, lam=6.7, b=0.3)      # rough typical values
W_EX = 10.0


def directions(w, h, n):
    """Quadrature over one octant; weights include 3*nz^2 and sum to 1."""
    x, g = np.polynomial.legendre.leggauss(n)
    x, g = (x + 1) / 2, g / 2
    theta, gt = pi / 2 * x**2, pi * x * g
    split = np.arctan2(h, w)
    phi = np.concatenate([split * x, split + (pi / 2 - split) * x])
    gp = np.concatenate([split * g, (pi / 2 - split) * g])
    weight = 6 / pi * np.outer(gt * np.sin(theta) * np.cos(theta)**2, gp)
    nx = np.outer(np.sin(theta), np.cos(phi))
    ny = np.outer(np.sin(theta), np.sin(phi))
    return nx, ny, weight


def sigma_ratio(w, h, lam, n=60):
    """sigma/sigma0 for diffuse walls, path integral done in closed form."""
    nx, ny, weight = directions(w, h, n)
    a, c = lam * nx / w, lam * ny / h
    T = 1 / np.maximum(a, c)
    ex = np.exp(-T)
    e0 = -np.expm1(-T)
    e1 = e0 - T * ex
    e2 = 2 * e1 - T**2 * ex
    return np.sum(weight * (e0 - (a + c) * e1 + a * c * e2))


def sigma_ratio_specular(w, h, lam, p, n=30, nq=500):
    """sigma/sigma0 with specular fraction p, path integral done numerically."""
    nx, ny, weight = directions(w, h, n)
    t = -np.log((np.arange(nq) + 0.5) / nq)

    def survival(u):
        m = np.floor(u)
        return p**m * (1 - (1 - p) * (u - m))
    gx = survival(lam / w * nx[..., None] * t)
    gy = survival(lam / h * ny[..., None] * t)
    return np.sum(weight * np.mean(gx * gy, axis=-1))


def isotropic(n):
    v = rng.normal(size=(3, n))
    return v / np.linalg.norm(v, axis=0)


def flight_ratio(w, h, lam, p=0.0, D=1e9, R=0.0, n=30000, steps=300):
    """Diffusion constant along the wire over its bulk value, from random flights."""
    size = np.array([[w], [h], [D]])
    pos = rng.random((3, n)) * size
    u, idx = isotropic(n), np.arange(n)
    z, time = np.zeros(n), np.zeros(n)
    for _ in range(steps):
        wall = np.where(u > 0, size - pos, -pos) / u
        axis = wall.argmin(axis=0)
        reach = wall[axis, idx]
        free = rng.exponential(lam, n)
        step = np.minimum(reach, free)
        pos = np.clip(pos + u * step, 0, size)
        z += u[2] * step
        time += step
        bulk = free < reach
        side = ~bulk & (axis < 2)
        plane = ~bulk & (axis == 2)
        diffuse = side & (rng.random(n) >= p)
        mirror = side & ~diffuse
        u[axis[mirror], idx[mirror]] *= -1
        bounce = plane & (rng.random(n) < R)
        u[2, bounce] *= -1
        through = plane & ~bounce
        pos[2, through] = np.where(u[2, through] > 0, 0.0, D)
        u[:, bulk] = isotropic(int(bulk.sum()))
        k = idx[diffuse]
        ax = axis[k]
        inward = -np.sign(u[ax, k])
        normal = np.sqrt(rng.random(k.size))      # cosine-law emission
        angle = 2 * pi * rng.random(k.size)
        tangent = np.sqrt(1 - normal**2)
        u[ax, k] = inward * normal
        u[1 - ax, k] = tangent * np.cos(angle)
        u[2, k] = tangent * np.sin(angle)
    return np.mean(z**2) / (2 * np.mean(time)) / (lam / 3)


def core(W, b):
    return W - 2 * b, ASPECT * W - b


def resistivity(W, rho0, lam, b, R=0.0):
    w, h = core(W, b)
    grain = 4 / 3 * rho0 * lam / w * R / (1 - R)   # grain spacing = core width
    return rho0 / sigma_ratio(w, h, lam) + grain


def line_res(W, **metal):
    """Resistance per length in ohm/um."""
    w, h = core(W, metal["b"])
    return 1e4 * resistivity(W, **metal) / (w * h)


def line_res_two_term(W, rho0, lam, b):
    w, h = core(W, b)
    return 1e4 * rho0 * (1 + 3 / 8 * lam * (1 / w + 1 / h)) / (w * h)


def crossover(cu, ru, func=line_res):
    low = 2 * max(cu["b"], ru["b"]) + 0.2
    return brentq(lambda W: func(W, **cu) - func(W, **ru), low, 100.0)


# --- Fermi-surface formula on a non-spherical cubic band (e = hbar = lam = 1)
EF, smear, m = -1.5, 0.05, 100
k1 = (np.arange(m) + 0.5) * pi / m
kx, ky, kz = np.meshgrid(k1, k1, k1, indexing="ij", sparse=True)
band = -(np.cos(kx) + np.cos(ky) + np.cos(kz))
speed = np.sqrt(np.sin(kx)**2 + np.sin(ky)**2 + np.sin(kz)**2)
delta = np.exp(-((band - EF) / smear)**2 / 2) / (smear * np.sqrt(2 * pi))
sigma_zone = 2 * np.mean(np.sin(kx)**2 / speed * delta)
xg, wg = np.polynomial.legendre.leggauss(40)
xg, wg = (xg + 1) / 2, wg / 2
ct, ph = np.meshgrid(xg, pi / 2 * xg, indexing="ij")
st = np.sqrt(1 - ct**2)
nhat = np.array([st * np.cos(ph), st * np.sin(ph), ct])
lo, hi = np.zeros_like(ct), np.full_like(ct, 3.0)
for _ in range(50):
    mid = (lo + hi) / 2
    below = -np.cos(mid * nhat).sum(axis=0) < EF
    lo, hi = np.where(below, mid, lo), np.where(below, hi, mid)
grad = np.sin(lo * nhat)
cosine = (grad * nhat).sum(axis=0) / np.linalg.norm(grad, axis=0)
area_fs = 8 * pi / 2 * np.sum(np.outer(wg, wg) * lo**2 / cosine)
sigma_area = area_fs / (12 * pi**3)
assert abs(sigma_zone / sigma_area - 1) < 0.01

# --- free-electron estimate of the product for Cu (fcc, one electron per atom)
a_cu = 0.36e-9                                     # rough lattice constant, m
kF = (3 * pi**2 * 4 / a_cu**3)**(1 / 3)
product_free = 3 * pi**2 * hbar / (e**2 * kF**2) / 1e-17
prod_cu, prod_ru = CU["rho0"] * CU["lam"], RU["rho0"] * RU["lam"]
assert abs(product_free / prod_cu - 1) < 0.1

# --- wide and narrow limits of the wire formula
wide = (1 / sigma_ratio(200, 200, 1) - 1) / (3 / 16 * 4 / 200)
assert abs(wide - 1) < 0.01
K = 1.5 * (np.log(1 + np.sqrt(2)) - (np.sqrt(2) - 1) / 3)
dev = [abs(sigma_ratio(x, x, 1) / (K * x) - 1) for x in (1e-2, 1e-3)]
assert dev[1] < 0.01 and dev[1] < dev[0] / 4
tiny = 0.01
ratio_tiny = (CU["rho0"] / sigma_ratio(tiny, tiny, CU["lam"])
              / (RU["rho0"] / sigma_ratio(tiny, tiny, RU["lam"])))
assert abs(ratio_tiny / (prod_cu / prod_ru) - 1) < 0.02

# --- wire formula against random flights
wc, hc = core(W_EX, CU["b"])
wr, hr = core(W_EX, RU["b"])
s_cu = sigma_ratio(wc, hc, CU["lam"])
shift = abs(sigma_ratio(wc, hc, CU["lam"], 120) / s_cu - 1)
assert shift < 1e-4
mc_diffuse = flight_ratio(wc, hc, CU["lam"])
assert abs(mc_diffuse / s_cu - 1) < 0.05
s_half = sigma_ratio_specular(0.5, 0.5, 1.0, 0.5)
mc_half = flight_ratio(0.5, 0.5, 1.0, p=0.5)
assert abs(mc_half / s_half - 1) < 0.05
assert abs(sigma_ratio_specular(wc, hc, CU["lam"], 0.0) / s_cu - 1) < 0.005
R_GB = 0.3                                         # rough typical value
grain_est = 1 / s_cu + 4 / 3 * CU["lam"] / wc * R_GB / (1 - R_GB)
grain_mc = 1 / flight_ratio(wc, hc, CU["lam"], D=wc, R=R_GB)
assert abs(grain_est / grain_mc - 1) < 0.25

# --- crossovers and counterfactuals
bare_cu, bare_ru = dict(CU, b=0.0), dict(RU, b=0.0)
x_full = crossover(CU, RU)
x_two = crossover(CU, RU, line_res_two_term)
x_bare = crossover(bare_cu, bare_ru)
x_bulk = crossover(dict(CU, lam=1e-6), dict(RU, lam=1e-6))
x_equal = crossover(CU, dict(RU, lam=prod_cu / RU["rho0"]))
x_long = crossover(CU, dict(RU, lam=CU["lam"]))
assert x_full > x_bulk and x_full > x_bare and x_full > x_equal > x_long
assert abs(x_two / x_full - 1) < 0.2
widths = np.geomspace(4.2, 100, 80)
signs = np.sign([line_res(W, **CU) - line_res(W, **RU) for W in widths])
assert np.count_nonzero(np.diff(signs)) == 1
worse = dict(bare_ru, lam=10.0)                    # product above that of Cu
assert worse["rho0"] * worse["lam"] > prod_cu
assert all(line_res(W, **worse) > line_res(W, **bare_cu)
           for W in np.geomspace(0.1, 100, 40))

# --- worked trench and neglected effects
rho_cu, rho_ru = resistivity(W_EX, **CU), resistivity(W_EX, **RU)
r_cu, r_ru = line_res(W_EX, **CU), line_res(W_EX, **RU)
assert r_ru < r_cu and line_res(30, **RU) > line_res(30, **CU)
assert abs(r_cu / r_ru - rho_cu / rho_ru * wr * hr / (wc * hc)) < 1e-9
x_grain = crossover(dict(CU, R=R_GB), dict(RU, R=R_GB))
x_grain_bad = crossover(dict(CU, R=R_GB), dict(RU, R=0.5))
R_tie = brentq(lambda R: line_res(W_EX, **RU, R=R)
               - line_res(W_EX, **CU, R=R_GB), 0, 0.99)
p_tie = brentq(lambda p: 1e4 * CU["rho0"] / (wc * hc)
               / sigma_ratio_specular(wc, hc, CU["lam"], p) - r_ru,
               0, 0.95, xtol=1e-3)
rho_barrier = 200.0                                # rough, microohm cm
trench = ASPECT * W_EX**2
barrier_share = (trench - wc * hc) / rho_barrier / (wc * hc / rho_cu)
heat = 1 + 0.004 * 75                              # rough coefficient, both metals
x_hot = crossover(dict(CU, rho0=CU["rho0"] * heat, lam=CU["lam"] / heat),
                  dict(RU, rho0=RU["rho0"] * heat, lam=RU["lam"] / heat))
modes = (kF * 1e-9)**2 * wc * hc / (4 * pi)

for name, q, prod in (("Cu", CU, prod_cu), ("Ru", RU, prod_ru)):
    print(f"{name} input: rho0 {q['rho0']} uohm cm, mfp {q['lam']} nm, layer {q['b']} nm")
    print(f"{name} product rho0*mfp: {prod:.1f} uohm cm nm = {prod/100:.3f}e-15 ohm m^2")
print(f"Cu free-electron product (a = {a_cu*1e9:.2f} nm): {product_free:.1f} uohm cm nm")
print(f"Fermi-surface test, zone sum / area formula: {sigma_zone/sigma_area:.4f}")
print(f"narrow-square constant K: {K:.4f}")
print(f"deviation from narrow limit at w/mfp 0.01, 0.001: {dev[0]:.4f}, {dev[1]:.4f}")
print(f"trench: width {W_EX:.0f} nm, height {ASPECT*W_EX:.0f} nm, area {trench:.0f} nm^2")
print(f"Cu core: {wc:.1f} x {hc:.1f} nm, area {wc*hc:.1f} nm^2, share {wc*hc/trench:.3f}")
print(f"Ru core: {wr:.1f} x {hr:.1f} nm, area {wr*hr:.1f} nm^2, share {wr*hr/trench:.3f}")
print(f"Cu sigma/sigma0: formula {s_cu:.4f}, random flights {mc_diffuse:.4f}")
print(f"quadrature shift on doubling nodes (relative): {shift:.1e}")
print(f"p=0.5, w=h=mfp/2: formula {s_half:.4f}, random flights {mc_half:.4f}")
print(f"resistivity in trench: Cu {rho_cu:.2f}, Ru {rho_ru:.2f} uohm cm")
print(f"line resistance: Cu {r_cu:.0f}, Ru {r_ru:.0f} ohm/um")
print(f"Cu/Ru ratios: resistivity {rho_cu/rho_ru:.3f}, inverse area {wr*hr/(wc*hc):.3f},"
      f" line {r_cu/r_ru:.3f}")
print("width nm | rho Cu, Ru (uohm cm) | line Cu, Ru (ohm/um)")
for W in (40, 30, 20, 15, 12, 10, 8):
    print(f"{W:4d} | {resistivity(W, **CU):.2f}, {resistivity(W, **RU):.2f} |"
          f" {line_res(W, **CU):.1f}, {line_res(W, **RU):.1f}")
print(f"crossover width, full model: {x_full:.2f} nm")
print(f"crossover, two-term resistivity: {x_two:.2f} nm")
print(f"crossover, no layers on either metal: {x_bare:.2f} nm")
print(f"crossover, layers but bulk resistivities: {x_bulk:.2f} nm")
print(f"crossover, Ru given the product of Cu: {x_equal:.2f} nm")
print(f"crossover, Ru given the mfp of Cu: {x_long:.2f} nm")
print(f"grain test, Cu core, R={R_GB}, D={wc:.0f} nm, rho/rho0:"
      f" estimate {grain_est:.2f}, flights {grain_mc:.2f}")
print(f"crossover with grains, R={R_GB} in both: {x_grain:.2f} nm")
print(f"crossover with grains, R={R_GB} in Cu, 0.5 in Ru: {x_grain_bad:.2f} nm")
print(f"Ru reflection R that ties at {W_EX:.0f} nm (Cu R={R_GB}): {R_tie:.2f}")
print(f"Cu specular fraction that ties at {W_EX:.0f} nm (Ru diffuse, no grains): {p_tie:.2f}")
print(f"barrier/Cu conductance at {rho_barrier:.0f} uohm cm barrier: {100*barrier_share:.1f} %")
print(f"crossover 75 K warmer (rho0 x {heat:.2f}, product fixed): {x_hot:.2f} nm")
print(f"transverse modes in Cu core: {modes:.0f}")
print("success")
```

Running it gives:

```
Cu input: rho0 1.7 uohm cm, mfp 39.0 nm, layer 2.0 nm
Cu product rho0*mfp: 66.3 uohm cm nm = 0.663e-15 ohm m^2
Ru input: rho0 7.6 uohm cm, mfp 6.7 nm, layer 0.3 nm
Ru product rho0*mfp: 50.9 uohm cm nm = 0.509e-15 ohm m^2
Cu free-electron product (a = 0.36 nm): 65.4 uohm cm nm
Fermi-surface test, zone sum / area formula: 1.0006
narrow-square constant K: 1.1150
deviation from narrow limit at w/mfp 0.01, 0.001: 0.0237, 0.0034
trench: width 10 nm, height 20 nm, area 200 nm^2
Cu core: 6.0 x 18.0 nm, area 108.0 nm^2, share 0.540
Ru core: 9.4 x 19.7 nm, area 185.2 nm^2, share 0.926
Cu sigma/sigma0: formula 0.2014, random flights 0.2044
quadrature shift on doubling nodes (relative): 7.8e-16
p=0.5, w=h=mfp/2: formula 0.5443, random flights 0.5482
resistivity in trench: Cu 8.44, Ru 11.17 uohm cm
line resistance: Cu 781, Ru 603 ohm/um
Cu/Ru ratios: resistivity 0.756, inverse area 1.715, line 1.296
width nm | rho Cu, Ru (uohm cm) | line Cu, Ru (ohm/um)
  40 | 2.93, 8.37 | 10.5, 26.6
  30 | 3.42, 8.65 | 22.7, 49.3
  20 | 4.46, 9.23 | 73.4, 119.9
  15 | 5.62, 9.86 | 182.6, 230.5
  12 | 6.93, 10.50 | 394.0, 388.7
  10 | 8.44, 11.17 | 781.4, 603.1
   8 | 11.21, 12.19 | 2002.5, 1049.6
crossover width, full model: 12.13 nm
crossover, two-term resistivity: 11.12 nm
crossover, no layers on either metal: 1.54 nm
crossover, layers but bulk resistivities: 5.25 nm
crossover, Ru given the product of Cu: 11.28 nm
crossover, Ru given the mfp of Cu: 6.55 nm
grain test, Cu core, R=0.3, D=6 nm, rho/rho0: estimate 8.68, flights 9.46
crossover with grains, R=0.3 in both: 15.88 nm
crossover with grains, R=0.3 in Cu, 0.5 in Ru: 12.95 nm
Ru reflection R that ties at 10 nm (Cu R=0.3): 0.66
Cu specular fraction that ties at 10 nm (Ru diffuse, no grains): 0.23
barrier/Cu conductance at 200 uohm cm barrier: 3.6 %
crossover 75 K warmer (rho0 x 1.30, product fixed): 11.07 nm
transverse modes in Cu core: 1599
success
```
